# Continuous Ordering of an Equal-Composition Alloy in Bragg-Williams Theory: verification in Python

```python
"""
Bragg-Williams ordering of an AB alloy on two equivalent sublattices.

Result under test: with pair energies and equal amounts of A and B, the order
parameter eta vanishes continuously at Tc = W/k, and just below Tc
    eta**2 = 3*tau - (12/5)*tau**2 + ...,   tau = 1 - T/Tc.

Symbols
  eta : A fraction is (1+eta)/2 on one sublattice, (1-eta)/2 on the other
  W   : ordering energy; the mean energy per site is const - W*eta**2/2
  t   : kT/W, which equals T/Tc for x = 1/2 and K = h = 0
  K   : four-site energy, contributing -K*eta**4/4 per site
  h   : site preference, contributing -h*eta per site
  x   : overall fraction of A atoms
Reduced energies are in units of W, reduced heat capacities in units of k.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, xlogy


def mixing(p):
    return xlogy(p, p) + xlogy(1 - p, 1 - p)


def free_energy(eta, t, x=0.5, K=0.0):
    """Free energy per site in units of W, without the constant energy."""
    entropy_part = 0.5 * t * (mixing(x + eta / 2) + mixing(x - eta / 2))
    return -eta**2 / 2 - K * eta**4 / 4 + entropy_part


def minimum(t, x=0.5):
    """Order parameter and free energy by direct minimisation."""
    top = 2 * min(x, 1 - x) - 1e-9
    res = minimize_scalar(free_energy, bounds=(0, top), args=(t, x),
                          method="bounded", options={"xatol": 1e-11})
    return res.x, res.fun


def order(t, h=0.0):
    """Positive root of eta = tanh((eta + h)/t), with h in units of W."""
    if h == 0.0 and t >= 1.0:
        return 0.0
    low = 0.0 if h > 0 else 1e-6
    return brentq(lambda e: np.tanh((e + h) / t) - e, low, 1.0, xtol=1e-13)


# ---- Mean energy: weighted enumeration of every occupation of a ring ----
v_near = {(1, 1): 0.7, (-1, -1): 0.4, (1, -1): -0.3, (-1, 1): -0.3}
v_next = {(1, 1): 0.1, (-1, -1): -0.2, (1, -1): 0.25, (-1, 1): 0.25}


def ring_average(eta, size=8):
    energy = four_site = 0.0
    for s in itertools.product((1, -1), repeat=size):
        weight = np.prod([(1 + s[i] * (-1)**i * eta) / 2 for i in range(size)])
        e = sum(v_near[s[i], s[(i + 1) % size]]
                + v_next[s[i], s[(i + 2) % size]] for i in range(size))
        energy += weight * e / size
        four_site += weight * s[0] * s[1] * s[2] * s[3]
    return energy, four_site


def coupling(v):
    return (v[1, 1] + v[-1, -1] - 2 * v[1, -1]) / 4


W_ring = 2 * coupling(v_near) - 2 * coupling(v_next)
e_random, _ = ring_average(0.0)
for eta_try in (0.35, 0.8):
    e_ordered, four = ring_average(eta_try)
    assert abs(e_ordered - e_random + W_ring * eta_try**2 / 2) < 1e-12
    assert abs(four - eta_try**4) < 1e-12

# ---- Equilibrium order from explicit counting at fixed composition ----
M = 200000                      # sites on each sublattice
n = np.arange(M // 2, M + 1)    # A atoms on the first sublattice
eta_n = 2 * n / M - 1
log_count = 2 * (gammaln(M + 1) - gammaln(n + 1) - gammaln(M - n + 1))
for t_try in (0.95, 0.7):
    best = eta_n[np.argmax(log_count + 2 * M * eta_n**2 / (2 * t_try))]
    assert abs(best - order(t_try)) < 3e-4
    if t_try == 0.95:
        eta_count = best

# ---- Single root, continuity, exponent and amplitude ----
grid = np.linspace(1e-3, 0.9999, 5000)
assert np.all(np.diff(grid / np.arctanh(grid)) < 0)
full_grid = np.linspace(0, 0.9999, 20001)
assert np.argmin(free_energy(full_grid, 1.001)) == 0
eta_1, f_1 = minimum(1 - 1e-3)
eta_2, _ = minimum(1 - 2e-3)
exponent = np.log(eta_2 / eta_1) / np.log(2)
amplitude = eta_1 / np.sqrt(1e-3)
assert abs(exponent - 0.5) < 2e-3
assert abs(amplitude - np.sqrt(3)) < 3e-3
gain_coefficient = (free_energy(0.0, 1 - 1e-3) - f_1) / 1e-6
assert abs(gain_coefficient - 0.75) < 5e-3
tau_try = 0.01
second_coefficient = (order(1 - tau_try)**2 - 3 * tau_try) / tau_try**2
assert abs(second_coefficient + 12 / 5) < 0.05

# ---- Heat capacity just below Tc from the minimised free energy ----
t0, dt = 0.995, 1e-3
curvature = (minimum(t0 + dt)[1] - 2 * minimum(t0)[1]
             + minimum(t0 - dt)[1]) / dt**2
heat_capacity = -t0 * curvature
assert abs(heat_capacity - (1.5 - 2.4 * (1 - t0))) < 5e-3

# ---- Four-site energy on either side of the threshold K = W/3 ----


def global_order(t, K):
    return full_grid[np.argmin(free_energy(full_grid, t, K=K))]


assert global_order(1.0005, 0.30) == 0.0
assert 0 < global_order(1 - 1e-4, 0.30) < 0.1
eta_first_order = global_order(1.003, 0.40)
assert eta_first_order > 0.4
assert global_order(1.02, 0.40) == 0.0

# ---- Unequal composition: still continuous, other Tc and amplitude ----
# This holds for order on these two sublattices alone. Where several equivalent
# ordering patterns can combine, the transition can be first order.
x_try = 0.4
q = x_try * (1 - x_try)
tc_x = 4 * q
eta_x, _ = minimum(tc_x * (1 - 1e-3), x_try)
assert abs(eta_x**2 / 1e-3 - 12 * q**2 / (1 - 3 * q)) < 0.01
grid_x = np.linspace(0, 2 * x_try - 1e-6, 20001)
assert np.argmin(free_energy(grid_x, tc_x * 1.001, x_try)) == 0

# ---- Site preference: cube-root response at Tc ----
assert abs(order(1.0, 1e-6) / (3e-6)**(1 / 3) - 1) < 1e-3

# ---- Short-range lattices: heat-bath simulation, mean composition 1/2 ----
rng = np.random.default_rng(12345)


def simulate(shape, t, sweeps, discard):
    """Root-mean-square eta; neighbours repel like atoms, W = z*J."""
    parity = 1 - 2 * (np.indices(shape).sum(axis=0) % 2)
    spin = parity.copy()
    z = 2 * len(shape)
    total = 0.0
    for sweep in range(sweeps):
        for side in (1, -1):
            field = sum(np.roll(spin, step, axis)
                        for axis in range(len(shape)) for step in (1, -1))
            p_up = 1 / (1 + np.exp(2 * field / (z * t)))
            new = np.where(rng.random(shape) < p_up, 1, -1)
            spin = np.where(parity == side, new, spin)
        if sweep >= discard:
            total += np.mean(parity * spin)**2
    return np.sqrt(total / (sweeps - discard))


# Check of the simulation: all 65536 states of a periodic 4 x 4 lattice.
bits = (np.arange(2**16)[:, None] >> np.arange(16)) & 1
states = (2 * bits - 1).reshape(-1, 4, 4)
bond_sum = (states * (np.roll(states, 1, 1)
                      + np.roll(states, 1, 2))).sum(axis=(1, 2))
boltzmann = np.exp(-(bond_sum - bond_sum.min()) / (4 * 0.9))
sign = 1 - 2 * (np.indices((4, 4)).sum(axis=0) % 2)
stagger = (states * sign).mean(axis=(1, 2))
rms_enumerated = np.sqrt(np.sum(boltzmann * stagger**2) / boltzmann.sum())
rms_simulated = simulate((4, 4), 0.9, 10000, 200)
assert abs(rms_simulated - rms_enumerated) < 0.04   # sampling noise

cubic = {r: simulate((16, 16, 16), r, 2000, 500) for r in (0.95, 0.80, 0.70)}
square = {r: simulate((48, 48), r, 2000, 500) for r in (0.95, 0.65, 0.50)}
assert cubic[0.95] < 0.1 and cubic[0.70] > 0.5
assert square[0.95] < 0.1 and square[0.50] > 0.8

# ---- Worked example: rough regime of ordered GaInP ----
k_meV = constants.k / constants.e * 1e3
W = 86.0                # meV, effective ordering energy
T_growth = 950.0        # K
full_narrowing = 0.5    # eV, rough gap narrowing at eta = 1
Tc = W / k_meV
t_growth = T_growth / Tc
tau = 1 - t_growth
eta_growth = order(t_growth)
eta_root = np.sqrt(3 * tau)
gain = W * (free_energy(0.0, t_growth) - free_energy(eta_growth, t_growth))
narrowing = 1e3 * full_narrowing * eta_growth**2

site_preference = 1.0   # meV
eta_h_growth = order(t_growth, site_preference / W)
eta_h_tc = order(1.0, site_preference / W)

separation = 0.3        # eV, chosen distance to the folded upper state
v_full = np.sqrt(full_narrowing * (separation + full_narrowing))


def two_level_shift(eta):
    v = v_full * eta
    return -np.linalg.eigvalsh([[0.0, v], [v, separation]])[0]


assert abs(two_level_shift(1.0) - full_narrowing) < 1e-12
shift_two_level = 1e3 * two_level_shift(eta_growth)

growth_rate = 2.0       # micrometre per hour
layer = 0.28            # nm, rough monolayer height
attempt = 1e13          # per second, rough attempt frequency
layer_time = layer / (growth_rate * 1e3 / 3600)
barrier = k_meV * 1e-3 * T_growth * np.log(attempt * layer_time)

print(f"Log-log slope of eta near Tc: {exponent:.4f}")
print(f"eta/sqrt(tau) at tau=0.001: {amplitude:.4f}")
print(f"Coefficient of tau^2 in eta^2, tau=0.01: {second_coefficient:.3f}")
print(f"Free-energy gain/(W tau^2), tau=0.001: {gain_coefficient:.4f}")
print(f"Heat capacity at T/Tc=0.995: {heat_capacity:.4f} k per site")
print(f"eta at T/Tc=0.95 by counting: {eta_count:.4f}")
print(f"eta at T/Tc=0.95 from tanh equation: {order(0.95):.4f}")
print(f"K=0.40 W, kT=1.003 W: eta = {eta_first_order:.3f}")
print(f"x=0.40: kTc/W = {tc_x:.3f}")
print(f"x=0.40: eta^2/tau at tau=0.001: {eta_x**2 / 1e-3:.3f}")
print(f"Ordering energy W (input): {W:.1f} meV")
print(f"Critical temperature Tc: {Tc:.1f} K")
print(f"Growth temperature (input): {T_growth:.0f} K")
print(f"tau at growth: {tau:.4f}")
print(f"eta at growth, full equation: {eta_growth:.4f}")
print(f"eta at growth, square-root law: {eta_root:.4f}")
print(f"Error of square-root law: {100 * (eta_root / eta_growth - 1):.1f} %")
print(f"Free-energy gain at growth: {gain:.3f} meV per site")
for T in (990.0, 970.0, 900.0, 800.0):
    print(f"T={T:.0f} K: eta full {order(T / Tc):.4f}, "
          f"root law {np.sqrt(3 * (1 - T / Tc)):.4f}")
print(f"Equilibrium eta at 300 K: {order(300 / Tc):.4f}")
print(f"Gap narrowing at eta=1 (rough input): {full_narrowing:.1f} eV")
print(f"Gap narrowing at growth order, eta^2 law: {narrowing:.1f} meV")
print(f"Two-level separation (input): {separation:.1f} eV")
print(f"Two-level coupling at eta=1: {v_full:.3f} eV")
print(f"Gap narrowing, two-level model: {shift_two_level:.1f} meV")
print(f"Site preference h (input): {site_preference:.1f} meV")
print(f"eta at growth with h: {eta_h_growth:.4f}")
print(f"eta at Tc with h: {eta_h_tc:.4f}")
print(f"Cube-root estimate at Tc: {(3 * site_preference / W)**(1 / 3):.4f}")
print(f"4x4 lattice rms eta, enumerated: {rms_enumerated:.3f}")
print(f"4x4 lattice rms eta, simulated: {rms_simulated:.3f}")
for r, value in cubic.items():
    print(f"Cubic 16^3, kT/W={r:.2f}: rms eta {value:.3f}, "
          f"mean field {order(r):.3f}")
for r, value in square.items():
    print(f"Square 48^2, kT/W={r:.2f}: rms eta {value:.3f}, "
          f"mean field {order(r):.3f}")
print(f"Growth rate (input): {growth_rate:.1f} um/h")
print(f"Monolayer height (rough input): {layer:.2f} nm")
print(f"Attempt frequency (rough input): {attempt:.0e} 1/s")
print(f"Time per monolayer: {layer_time:.2f} s")
print(f"Barrier for one hop on average in that time: {barrier:.2f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
Log-log slope of eta near Tc: 0.4994
eta/sqrt(tau) at tau=0.001: 1.7314
Coefficient of tau^2 in eta^2, tau=0.01: -2.399
Free-energy gain/(W tau^2), tau=0.001: 0.7498
Heat capacity at T/Tc=0.995: 1.4880 k per site
eta at T/Tc=0.95 by counting: 0.3795
eta at T/Tc=0.95 from tanh equation: 0.3795
K=0.40 W, kT=1.003 W: eta = 0.467
x=0.40: kTc/W = 0.960
x=0.40: eta^2/tau at tau=0.001: 2.466
Ordering energy W (input): 86.0 meV
Critical temperature Tc: 998.0 K
Growth temperature (input): 950 K
tau at growth: 0.0481
eta at growth, full equation: 0.3724
eta at growth, square-root law: 0.3798
Error of square-root law: 2.0 %
Free-energy gain at growth: 0.148 meV per site
T=990 K: eta full 0.1545, root law 0.1550
T=970 K: eta full 0.2868, root law 0.2901
T=900 K: eta full 0.5210, root law 0.5427
T=800 K: eta full 0.7081, root law 0.7715
Equilibrium eta at 300 K: 0.9974
Gap narrowing at eta=1 (rough input): 0.5 eV
Gap narrowing at growth order, eta^2 law: 69.4 meV
Two-level separation (input): 0.3 eV
Two-level coupling at eta=1: 0.632 eV
Gap narrowing, two-level model: 129.3 meV
Site preference h (input): 1.0 meV
eta at growth with h: 0.4512
eta at Tc with h: 0.3198
Cube-root estimate at Tc: 0.3267
4x4 lattice rms eta, enumerated: 0.551
4x4 lattice rms eta, simulated: 0.550
Cubic 16^3, kT/W=0.95: rms eta 0.043, mean field 0.379
Cubic 16^3, kT/W=0.80: rms eta 0.091, mean field 0.710
Cubic 16^3, kT/W=0.70: rms eta 0.656, mean field 0.829
Square 48^2, kT/W=0.95: rms eta 0.047, mean field 0.379
Square 48^2, kT/W=0.65: rms eta 0.126, mean field 0.872
Square 48^2, kT/W=0.50: rms eta 0.912, mean field 0.958
Growth rate (input): 2.0 um/h
Monolayer height (rough input): 0.28 nm
Attempt frequency (rough input): 1e+13 1/s
Time per monolayer: 0.50 s
Barrier for one hop on average in that time: 2.39 eV
ALL CHECKS PASSED
```
